# Surface bond contraction in the second-moment model: Cu, Ag and Au (111)

## The question and my conventions

I want the bond length that an atom prefers when it has $Z$ nearest neighbours instead of the 12 of the fcc bulk. An atom in the top layer of an fcc (111) surface has $Z=9$: six neighbours in its own layer and three below. I compare Cu, Ag and Au as the 3d, 4d and 5d members of one column.

Let $r_0$ be the bulk nearest-neighbour distance and $x=r/r_0-1$ the bond strain, so negative $x$ means contraction. With all $Z$ bonds at the same strain, the site energy is

$$E_Z(x)=AZ\,e^{-px}-\xi\sqrt Z\,e^{-qx},\qquad A,\xi>0,\quad p>q>0 .$$

The first term is a pair repulsion. The second is the band energy, proportional to the square root of the second moment of the local density of states. The factor $A$ counts the repulsion assigned to one site per bond, and each hopping integral decays as $e^{-qx}$. I keep $A,\xi,p,q$ independent of $Z$. By definition of $r_0$, the curve $E_{12}$ has its minimum at $x=0$.

The result I am after is

$$\boxed{x_Z=\frac{\ln(Z/12)}{2(p-q)}}$$

## Route 1: balance of forces

I differentiate:

$$E_Z'(x)=-pAZ\,e^{-px}+q\xi\sqrt Z\,e^{-qx}
=e^{-px}\left[q\xi\sqrt Z\,e^{(p-q)x}-pAZ\right].$$

Because $p>q$, the bracket rises steadily with $x$, from $-pAZ$ at large negative $x$ to arbitrarily large positive values. It therefore changes sign once, from minus to plus, and $E_Z$ has one minimum. There

$$e^{(p-q)x_Z}=\frac{pA\sqrt Z}{q\xi}.$$

The unknown ratio $A/\xi$ comes from the bulk. Setting $Z=12$ and $x_{12}=0$ gives

$$pA\sqrt{12}=q\xi .$$

I insert this and find

$$e^{(p-q)x_Z}=\sqrt{Z/12},$$

whose logarithm is the boxed result. For $Z<12$ the strain is negative. The repulsion falls in proportion to $Z$ and the band energy in proportion to $\sqrt Z$, so at the old bond length the attraction wins and the bonds shorten.

## Route 2: one curve is a shifted copy of the other

Here I take no derivative and do not need $A/\xi$. I ask whether a shift $\delta$ and a positive factor $\lambda$ exist such that, for every $x$,

$$E_Z(x+\delta)=\lambda\,E_{12}(x).$$

The two exponentials must match separately:

$$Z\,e^{-p\delta}=12\,\lambda,\qquad \sqrt Z\,e^{-q\delta}=\sqrt{12}\,\lambda .$$

Dividing the first condition by the second gives

$$\sqrt Z\,e^{-(p-q)\delta}=\sqrt{12}
\quad\Longrightarrow\quad
\delta=\frac{\ln(Z/12)}{2(p-q)} .$$

The second condition then fixes the factor,

$$\lambda=\left(\frac{Z}{12}\right)^{\frac{p-2q}{2(p-q)}}>0 .$$

So the pair exists. Since $E_{12}(x)$ is lowest at $x=0$ and $\lambda$ is positive, $E_Z$ is lowest at $x=\delta$. Hence $x_Z=\delta$, the boxed result again. This route also delivers the relaxed site energy, $E_Z(x_Z)=\lambda E_{12}(0)$.

## What each route assumes

Both routes assume the same energy function: nearest neighbours, equal strain in all $Z$ bonds, and parameters that do not depend on $Z$. Both minimise the energy of one site. The energy of the second-layer atoms, which share three of the nine bonds, is not included.

- **Route 1** uses differentiability, the ordering $p>q>0$, and the bulk force balance to eliminate $A/\xi$. Its stationarity condition can still be written down if the exponentials are replaced by other differentiable functions.
- **Route 2** uses the bulk minimum at $x=0$ and $p\neq q$. It leans on the functional form: a shift of $x$ must multiply each term by a constant, which exponentials provide.

## Getting $p-q$ from elastic constants

To compare the metals I need $p-q$. The same model, applied to a strained bulk crystal, ties $q/(p-q)$ to the elastic constants. With individual bond strains $x_j$, the bulk site energy is

$$E=A\sum_{j=1}^{12}e^{-px_j}-\xi\Big(\sum_{j=1}^{12}e^{-2qx_j}\Big)^{1/2}.$$

The coefficient linear in each $x_j$ is $-pA+q\xi/\sqrt{12}=0$. To second order, with $K=q\xi/\sqrt{12}$,

$$E-E_0=K\left[\left(\frac p2-q\right)\sum_j x_j^2+\frac q2\,\frac{\big(\sum_j x_j\big)^2}{12}\right].$$

As the linear term vanishes, I need the $x_j$ only to first order in the applied strain. Let $\Omega$ be the volume per atom and $B=(C_{11}+2C_{12})/3$ the bulk modulus. Three strains are enough:

- **Uniform strain $x$.** The elastic energy is $\frac92B\Omega x^2$, and the sums are $12x^2$ and $12x$. So $B\Omega=\frac43K(p-q)$.
- **Shear $\gamma$ in a cube plane.** The energy is $\frac12C_{44}\Omega\gamma^2$. Four bonds have $x_j=\pm\gamma/2$, two of each sign, and the rest have zero. So $C_{44}\Omega=K(p-2q)$.
- **Stretch $e$ along a cube axis.** The energy is $\frac12C_{11}\Omega e^2$. Eight bonds have $x_j=e/2$ and four have zero. So $C_{11}\Omega=K(2p-\frac83q)$.

From $C_{12}=(3B-C_{11})/2$ I get $C_{12}\Omega=K(p-\frac23q)$, and therefore

$$\kappa\equiv\frac{C_{12}-C_{44}}{B}=\frac{q}{p-q},\qquad p-q=\frac{p}{1+\kappa},\qquad
x_Z=\frac{(1+\kappa)\ln(Z/12)}{2p}.$$

At fixed $p$, a larger $\kappa$ means a stronger contraction.

## The three metals

I use compiled room-temperature elastic constants (Blaschke) as if they were the static ones of the model. They fix $\kappa$ but not $p$, so I take an assumed common value $p=$ 10.5 for three model metals. The strains below belong to these models.

| | Cu | Ag | Au |
|---|---|---|---|
| $C_{11}$ (GPa) | 168.3 | 123.99 | 192.44 |
| $C_{12}$ (GPa) | 121.2 | 93.67 | 162.98 |
| $C_{44}$ (GPa) | 75.7 | 46.12 | 42 |
| $\kappa$ | 0.332 | 0.458 | 0.700 |
| $p-q$ | 7.88 | 7.20 | 6.18 |
| $x_9$ (%) | −1.83 | −2.00 | −2.33 |

The contraction grows from Cu to Ag to Au, as $p-q$ falls.

**Does the order depend on which elastic constants I fit?** The model has two elastic parameters, $Kp$ and $Kq$, for three constants, so it also demands $C_{11}=C_{12}+C_{44}$. The compiled values give $(C_{12}+C_{44})/C_{11}=$ 1.17, 1.13 and 1.07 for Cu, Ag and Au, so different fits give different $\kappa$. Fitting $C_{44}/B$ instead uses

$$\kappa'=1-\frac{4C_{44}}{3B},$$

which equals $q/(p-q)$ within the model. The strains become −1.73 %, −1.93 % and −2.30 %. The order is the same.

**Does it depend on the common $p$?** Since $|x_9|\propto(1+\kappa)/p$, the order survives unequal values of $p$ as long as

$$\frac{p_{\rm Ag}}{p_{\rm Cu}}<\frac{1+\kappa_{\rm Ag}}{1+\kappa_{\rm Cu}},\qquad
\frac{p_{\rm Au}}{p_{\rm Ag}}<\frac{1+\kappa_{\rm Au}}{1+\kappa_{\rm Ag}} .$$

With the first fit the two bounds are 1.09 and 1.17.

## From site preference to layer misfit

The strain $x_9$ lets all nine bonds shorten together. A misfit of the top layer against the layer below is a different constraint, so I work out one definite case: the six in-plane bonds have strain $y$, and the three back bonds keep length $r_0$. The second-layer energies are then constant, and minimising the site energy minimises the total energy under this constraint. The site energy is

$$E(y)=A\left(6e^{-py}+3\right)-\xi\sqrt{6e^{-2qy}+3}.$$

Setting $E'(y)=0$ and using $pA\sqrt{12}=q\xi$ gives

$$f(y)\equiv(p-2q)\,y-\frac12\ln\frac{2e^{-2qy}+1}{4}=0 .$$

All three models have $\kappa<1$, hence $p>2q$. Then $f$ increases steadily from negative to positive values, and $E'$ has the sign of $f$, so there is one root and it is the minimum.

I can place this root relative to $x_9$. With $u=e^{-2qx_9}>1$,

$$f(x_9)=\frac12\ln\frac{3u}{2u+1}>0,$$

so the root lies below $x_9$: with the back bonds held, the in-plane bonds want to contract more than the uniform formula says. The roots are −2.04 % for Cu, −2.34 % for Ag and −2.96 % for Au, in the same order as before.

The misfit translates into a period. If a close-packed top row has spacing $(1+y)r_0$ and the row beneath has $r_0$, then $N+1$ top spacings span $N$ lower ones when

$$(N+1)(1+y)=N\quad\Longrightarrow\quad N=-\frac{1+y}{y}.$$

This gives one extra top-row atom per 48 lower spacings for the Cu model and per 33 for the Au model. These are periods of the preferred spacing. Whether a layer reconstructs also depends on the energy cost of leaving registry with the layer below, which this constraint leaves out.